# Thermal enhancement of Fowler-Nordheim current through silicon dioxide: a program that tests the result

```python
"""Thermal enhancement of Fowler-Nordheim tunnelling, metal gate to SiO2.
Result under test: J(T)/J(0) = pi*c*k*T/sin(pi*c*k*T), c*k*T < 1,
where c = 2*sqrt(2*m*phi)/(hbar*e*F) is the energy slope of the exponent,
phi = barrier from the Fermi level, m = oxide mass, F = oxide field.
The emitter band is deep; phi, m and F do not change with temperature.
Internal units: energy eV, length nm, field V/nm, mass in electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import airy, expit

q = const.e
hbar = const.hbar
k_ev = const.k / q
kin = hbar**2 / (2 * const.m_e) / q * 1e18       # hbar^2/(2 m0), eV nm^2
coulomb = q / (4 * np.pi * const.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm

phi, mass, field, temp = 3.15, 0.42, 1.0, 300.0
thickness, band_depth, gate_mass = 8.0, 10.0, 1.0
kt = k_ev * temp


def slope(barrier=phi, m=mass, f=field):
    return 2 * np.sqrt(m * barrier / kin) / f


def exponent(w, m=mass, f=field):
    return 4 * np.sqrt(m / kin) * w**1.5 / (3 * f)


def enhancement(c, t):
    a = np.pi * c * k_ev * t
    return a / np.sin(a)


def fn_current(barrier=phi, f=field):
    """Closed zero-temperature current density in A/cm2."""
    pref = q**3 * (f * 1e9)**2 / (8 * np.pi * const.h * barrier * q)
    return pref * np.exp(-exponent(barrier, f=f)) / 1e4


theta_x, theta_w = np.polynomial.legendre.leggauss(100)
theta = (theta_x + 1) * np.pi / 2
theta_w = theta_w * np.pi / 2


def action(w, f=field, image=0.0):
    """2*integral of kappa for the potential w - f*x - image/x."""
    w = np.atleast_1d(w)[:, None]
    half = np.sqrt(w**2 - 4 * f * image) / (2 * f)
    x = w / (2 * f) - half * np.cos(theta)
    integrand = np.sqrt(f / x) * (half * np.sin(theta))**2
    return 2 * np.sqrt(mass / kin) * (integrand @ theta_w)


def wkb_currents(temps, f=field, image=0.0):
    """Currents in A/cm2 with the full exponent; first entry is 0 K."""
    energy = np.linspace(1.0, -3.0, 8001)        # node 2000 is E = 0
    w = phi - energy
    d = np.exp(-action(w, f, image))
    cumulative = cumulative_trapezoid(d, w, initial=0)
    inner = cumulative[-1] - cumulative          # integral over larger w
    pref = q**3 * mass * const.m_e / (2 * np.pi**2 * hbar**3) / 1e4
    out = [np.trapezoid(inner[2000:], w[2000:])
           if hasattr(np, "trapezoid") else np.trapz(inner[2000:], w[2000:])]
    for t in temps:
        y = inner * expit(-energy / (k_ev * t))
        out.append(np.sum((y[1:] + y[:-1]) * np.diff(w)) / 2)
    return pref * np.array(out)


def airy_transmission(w, normal_energy, m_emit):
    """Exact transmission into an unbounded linear potential."""
    e0 = (kin / mass * field**2)**(1 / 3)
    length = e0 / field
    ai, aip, bi, bip = airy(w / e0)
    u, du = bi + 1j * ai, -(bip + 1j * aip) / length
    velocity = np.sqrt(normal_energy * m_emit / kin) / m_emit
    imag_part = 1 / (mass * np.pi * length * np.abs(u)**2)
    return 4 * velocity * imag_part / np.abs(1j * velocity + du / u / mass)**2


def airy_ratio(m_emit):
    """J(300 K)/J(0) and J(0) in A/cm2 from a double energy integral."""
    r = m_emit / mass
    gx, gw = np.polynomial.legendre.leggauss(120)
    et, wt = (gx + 1) * 1.5 / r, gw * 1.5 / r
    low, wl = gx - 1, gw                         # E from -2 to 0
    high, wh = (gx + 1) / 2, gw / 2              # E from 0 to 1

    def inner(energy):
        ee = energy[:, None]
        d = airy_transmission(phi - ee + r * et, band_depth + ee - et, m_emit)
        return d @ wt
    a, b = inner(low), inner(high)
    cold = np.sum(wl * a)
    warm = np.sum(wl * a * expit(-low / kt)) + np.sum(wh * b * expit(-high / kt))
    pref = q**3 * m_emit * const.m_e / (2 * np.pi**2 * hbar**3) / 1e4
    return warm / cold, pref * cold


c = slope()
b_exp = exponent(phi)
ratio = enhancement(c, temp)
j0 = fn_current()

# Barrier exponent and its slope from numerical action integrals
assert abs(action(phi)[0] / b_exp - 1) < 1e-8
step = 1e-3
num_slope = (action(phi + step)[0] - action(phi - step)[0]) / (2 * step)
assert abs(num_slope / c - 1) < 1e-6

# Thermal integral by quadrature, at several temperatures
for t in (77.0, 300.0, 400.0):
    def integrand(e, t=t):
        return np.exp(c * e) * expit(-e / (k_ev * t))
    val = quad(integrand, -4, 0, epsabs=1e-13)[0]
    val += quad(integrand, 0, 2, epsabs=1e-13)[0]
    assert abs(c * val / enhancement(c, t) - 1) < 1e-7

# Full exponent: linearisation is asymptotic, so a few percent in J is allowed
temps = (77.0, 300.0, 400.0)
full = wkb_currents(temps)
full_ratio = full[1:] / full[0]
assert abs(full_ratio[1] - ratio) < 0.02
err10 = abs(full[0] / j0 - 1)
err5 = abs(wkb_currents((), f=0.5)[0] / fn_current(f=0.5) - 1)
assert err10 < 0.06 and err5 < 0.6 * err10

# Exact transmission: no WKB, two emitter masses
airy_metal, j_airy = airy_ratio(gate_mass)
airy_light, _ = airy_ratio(mass)
assert abs(airy_metal - ratio) < 0.02
assert abs(airy_light - airy_metal) < 0.01
assert 0.165 < ratio - 1 < 0.175

# Image force with a rough optical permittivity of SiO2
eps_opt = 2.1
image = wkb_currents((temp,), image=coulomb / (4 * eps_opt))
image_ratio = image[1] / image[0]
image_gain = image[0] / full[0]
assert abs(image_ratio - full_ratio[1]) < 0.02 and image_gain > 5

# Changes of barrier or field that imitate the thermal enhancement
barrier_equiv = brentq(lambda s: fn_current(phi - s) / j0 - ratio, 0, 0.1)
field_equiv = brentq(lambda s: fn_current(f=1 + s) / j0 - ratio, 0, 0.1)
barrier_drop = 0.030
drop_gain = fn_current(phi - barrier_drop) / j0

# Trapped electrons at mid-oxide, fixed gate voltage
eps_static, trapped = 3.9, 1e12                  # relative, cm^-2
field_loss = q * trapped * 1e4 / (eps_static * const.epsilon_0) / 2 * 1e-9
trap_factor = fn_current(f=field - field_loss) / j0

# Silicon (100) accumulation layer, simplified: fixed charge, all of it in one
# two-valley subband. A real layer at this density also fills higher subbands,
# so the estimate does not show that silicon responds less than a metal gate.
mt, valleys = 0.19, 2
sheet = eps_static * const.epsilon_0 * field * 1e9 / q * 1e-18   # nm^-2
dos = valleys * mt / (2 * np.pi * kin)           # nm^-2 eV^-1
mu0 = sheet / dos
mu = kt * np.log(np.expm1(mu0 / kt))
beta = c * (1 - mt / mass)


def subband(e):
    return np.exp(beta * e) * expit((mu - e) / kt)


warm = quad(subband, 0, mu0)[0] + quad(subband, mu0, 1.5)[0]
silicon_ratio = warm / (np.expm1(beta * mu0) / beta)
assert 1 < silicon_ratio < ratio

charge_bd = 10.0                                 # rough C/cm2
j300 = j0 * ratio

print(f"barrier height                       {phi:.2f} eV")
print(f"oxide mass                           {mass:.2f} m0")
print(f"oxide field                          {field*10:.1f} MV/cm")
print(f"oxide thickness                      {thickness:.1f} nm")
print(f"oxide voltage drop                   {field*thickness:.1f} V")
print(f"gate band depth                      {band_depth:.1f} eV")
print(f"gate electron mass                   {gate_mass:.2f} m0")
print(f"tunnelling distance at Fermi level   {phi/field:.2f} nm")
print(f"decay constant sqrt(2 m phi)/hbar    {c*field/2:.3f} 1/nm")
print(f"slope c                              {c:.3f} 1/eV")
print(f"energy width 1/c                     {1000/c:.1f} meV")
print(f"exponent B                           {b_exp:.3f} (no unit)")
print(f"kT at 300 K                          {kt*1000:.2f} meV")
print(f"c*kT at 300 K                        {c*kt:.4f} (no unit)")
print(f"pi*c*kT at 300 K                     {np.pi*c*kt:.4f} rad")
print(f"sin(pi*c*kT)                         {np.sin(np.pi*c*kt):.4f} (no unit)")
print(f"enhancement factor R at 300 K        {ratio:.4f} (no unit)")
print(f"thermal enhancement at 300 K         {100*(ratio-1):.1f} percent")
print(f"short form (pi*c*kT)^2/6             {100*(np.pi*c*kt)**2/6:.1f} percent")
print(f"temperature where c*kT = 1           {1/(c*k_ev):.0f} K")
print(f"current density J0, closed form      {j0:.3e} A/cm2")
print(f"current density at 300 K, closed     {j300:.3e} A/cm2")
for t, fr in zip(temps, full_ratio):
    print(f"R at {t:.0f} K: formula, full WKB       "
          f"{enhancement(c,t):.4f}, {fr:.4f} (no unit)")
print(f"J0 error of closed form, 10 MV/cm    {100*err10:.2f} percent")
print(f"J0 error of closed form, 5 MV/cm     {100*err5:.2f} percent")
print(f"R, exact Airy, gate mass 1.00        {airy_metal:.4f} (no unit)")
print(f"R, exact Airy, gate mass 0.42        {airy_light:.4f} (no unit)")
print(f"J0 exact Airy / full WKB             {j_airy/full[0]:.2f} (no unit)")
print(f"R for oxide mass 0.50                {enhancement(slope(m=0.5),temp):.4f} (no unit)")
print(f"optical permittivity, rough          {eps_opt:.1f} (relative)")
print(f"R with image force, full WKB         {image_ratio:.4f} (no unit)")
print(f"J0 gain from image force             {image_gain:.1f} times")
print(f"barrier drop that imitates R         {barrier_equiv*1000:.1f} meV")
print(f"field rise that imitates R           {field_equiv*100:.2f} percent")
print(f"illustrative barrier drop            {barrier_drop*1000:.0f} meV")
print(f"current gain from that drop          {drop_gain:.2f} times")
print(f"trapped electrons at mid-oxide       {trapped:.1e} 1/cm2")
print(f"static permittivity of SiO2, rough   {eps_static:.1f} (relative)")
print(f"emitter field loss from trapping     {field_loss*10:.3f} MV/cm")
print(f"current factor from trapping         {trap_factor:.3f} (no unit)")
print(f"silicon transverse mass, rough       {mt:.2f} m0")
print(f"silicon valleys in subband           {valleys:d} (count)")
print(f"silicon accumulation sheet density   {sheet*1e14:.2e} 1/cm2")
print(f"silicon Fermi level above subband    {mu0*1000:.0f} meV")
print(f"silicon one-subband enhancement      {100*(silicon_ratio-1):.1f} percent")
print(f"charge to breakdown, rough           {charge_bd:.0f} C/cm2")
print(f"time to pass that charge at 300 K    {charge_bd/j300/3600:.1f} h")
print("all good")
```

Running it gives:

```
barrier height                       3.15 eV
oxide mass                           0.42 m0
oxide field                          10.0 MV/cm
oxide thickness                      8.0 nm
oxide voltage drop                   8.0 V
gate band depth                      10.0 eV
gate electron mass                   1.00 m0
tunnelling distance at Fermi level   3.15 nm
decay constant sqrt(2 m phi)/hbar    5.893 1/nm
slope c                              11.786 1/eV
energy width 1/c                     84.8 meV
exponent B                           24.750 (no unit)
kT at 300 K                          25.85 meV
c*kT at 300 K                        0.3047 (no unit)
pi*c*kT at 300 K                     0.9572 rad
sin(pi*c*kT)                         0.8176 (no unit)
enhancement factor R at 300 K        1.1708 (no unit)
thermal enhancement at 300 K         17.1 percent
short form (pi*c*kT)^2/6             15.3 percent
temperature where c*kT = 1           985 K
current density J0, closed form      8.730e-04 A/cm2
current density at 300 K, closed     1.022e-03 A/cm2
R at 77 K: formula, full WKB       1.0101, 1.0105 (no unit)
R at 300 K: formula, full WKB       1.1708, 1.1770 (no unit)
R at 400 K: formula, full WKB       1.3337, 1.3447 (no unit)
J0 error of closed form, 10 MV/cm    3.73 percent
J0 error of closed form, 5 MV/cm     1.95 percent
R, exact Airy, gate mass 1.00        1.1761 (no unit)
R, exact Airy, gate mass 0.42        1.1735 (no unit)
J0 exact Airy / full WKB             1.99 (no unit)
R for oxide mass 0.50                1.2079 (no unit)
optical permittivity, rough          2.1 (relative)
R with image force, full WKB         1.1834 (no unit)
J0 gain from image force             12.0 times
barrier drop that imitates R         13.0 meV
field rise that imitates R           0.59 percent
illustrative barrier drop            30 meV
current gain from that drop          1.44 times
trapped electrons at mid-oxide       1.0e+12 1/cm2
static permittivity of SiO2, rough   3.9 (relative)
emitter field loss from trapping     0.232 MV/cm
current factor from trapping         0.530 (no unit)
silicon transverse mass, rough       0.19 m0
silicon valleys in subband           2 (count)
silicon accumulation sheet density   2.16e+13 1/cm2
silicon Fermi level above subband    136 meV
silicon one-subband enhancement      8.0 percent
charge to breakdown, rough           10 C/cm2
time to pass that charge at 300 K    2.7 h
all good
```
